# Bound State of a T-Shaped Wire Made from Equal Wells

## Problem

Two quantum wells of equal width \(W\) meet at a right angle and form a T. In the cross-section the electron can move in the bar, \(0<y<W\) for all \(x\), and in the stem, \(|x|<W/2\) for \(y<0\). The wavefunction vanishes on every wall. The mass \(m\) is isotropic, the band is parabolic, and motion along the wire axis \(z\) is free. Let \(E_1=\pi^2/(2mW^2)\), in atomic units, be the ground energy of one well.

1. Show that the cross-section has at most one bound state below \(E_1\), and that it must be even in \(x\).
2. Derive matching equations for its energy \(E=\varepsilon E_1\). Show that truncating them gives upper bounds.
3. Keep one mode per opening. Prove that the state exists and estimate \(\varepsilon\).
4. Find \(\varepsilon\) to three digits and judge the rounded value 0.81.
5. Evaluate the result for a GaAs wire with \(W=7\) nm, and size the main effects left out.

## Solution

### 1. At most one bound state

Write \(E=k^2/2m\), so that \(\nabla^2\psi+k^2\psi=0\) in the cross-section. Free motion along the wire adds \(k_z^2/2m\) to the bound level and to the continuum edge alike, so it does not change the binding.

Cut the T along its three openings, \(y=0\) and \(x=\pm W/2\), and let \(\psi\) jump there. This enlarges the set of trial functions, so by the min–max principle no level can rise. The cut edges acquire Neumann conditions.

In each separated arm \(\psi\) vanishes on two walls a distance \(W\) apart, so its energy is at least \(E_1\). The square has Neumann conditions on three sides and a hard wall at \(y=W\). Its modes are

\[
\cos\frac{n\pi(x+W/2)}{W}\,\cos\frac{(l+\tfrac12)\pi y}{W},\qquad
\frac{E}{E_1}=n^2+\left(l+\tfrac12\right)^2,\qquad n,l=0,1,\dots
\]

The two lowest values are 0.25 and 1.25. One level lies below \(E_1\), so the uncut T has at most one. Odd functions of \(x\) need odd \(n\), which gives at least 1.25, so the bound state must be even.

Far out in the arms, waves can propagate from \(E_1\) upward. This is the continuum edge.

### 2. Matching equations

Define, for \(n,j=1,2,\dots\),

\[
p_n=\frac{(2n-1)\pi}{W},\quad q_j=\frac{j\pi}{W},\quad s_n=(-1)^{n+1},\quad
\kappa_n=\sqrt{p_n^2-k^2},\quad \lambda_j=\sqrt{q_j^2-k^2}.
\]

The transverse modes are \(\varphi_n(x)=\sqrt{2/W}\cos p_nx\) in the stem and \(\chi_j(y)=\sqrt{2/W}\sin q_jy\) in the bar. Below \(E_1\) all \(\kappa_n\) and \(\lambda_j\) are real, and a bound state decays outward:

\[
\psi_{\rm stem}=\sum_n a_n\varphi_n(x)e^{\kappa_ny},\qquad
\psi_{\rm arm}=\sum_j b_j\chi_j(y)e^{-\lambda_j(|x|-W/2)} .
\]

In the square, the solution with the same edge values is

\[
\psi=\sum_n a_n\varphi_n(x)\frac{\sinh\kappa_n(W-y)}{\sinh\kappa_nW}
+\sum_j b_j\chi_j(y)\frac{\cosh\lambda_jx}{\cosh(\lambda_jW/2)} .
\]

The first sum vanishes at \(x=\pm W/2\) and the second at \(y=0\), so \(\psi\) is continuous. The slopes remain to be matched.

**Stem opening.** Equate \(\partial_y\psi\) on both sides of \(y=0\) and project on \(\varphi_n\):

\[
\kappa_na_n=-\kappa_n\coth(\kappa_nW)\,a_n+\frac2W\sum_j q_jb_j I_{nj},\qquad
I_{nj}=\int_{-W/2}^{W/2}\cos p_nx\,\frac{\cosh\lambda_jx}{\cosh(\lambda_jW/2)}\,dx .
\]

An antiderivative of \(\cos px\cosh\lambda x\) is \((p\sin px\cosh\lambda x+\lambda\cos px\sinh\lambda x)/(p^2+\lambda^2)\). At the limits \(\cos p_nx=0\) and \(\sin(p_nW/2)=s_n\). Hence \(I_{nj}=2s_np_n/(p_n^2+\lambda_j^2)\), where \(p_n^2+\lambda_j^2=p_n^2+q_j^2-k^2\).

**Side openings.** At \(x=W/2\) use \(\varphi_n'(W/2)=-\sqrt{2/W}\,s_np_n\) and project on \(\chi_j\):

\[
-\lambda_jb_j=\lambda_j\tanh\frac{\lambda_jW}{2}\,b_j-\frac2W\sum_n s_np_na_nJ_{nj},\qquad
J_{nj}=\int_0^W\sin q_jy\,\frac{\sinh\kappa_n(W-y)}{\sinh\kappa_nW}\,dy .
\]

An antiderivative of \(\sin qy\,\sinh\kappa(W-y)\) is \(-[\kappa\sin qy\cosh\kappa(W-y)+q\cos qy\sinh\kappa(W-y)]/(q^2+\kappa^2)\). It vanishes at \(y=W\), and the lower limit gives \(J_{nj}=q_j/(q_j^2+\kappa_n^2)\). The denominator is again \(p_n^2+q_j^2-k^2\). The side at \(x=-W/2\) gives the same equation by symmetry.

With \(1+\coth z=2/(1-e^{-2z})\) and \(1+\tanh z=2/(1+e^{-2z})\), the two conditions become

\[
A_na_n=\sum_jC_{nj}b_j,\qquad B_jb_j=\frac12\sum_nC_{nj}a_n,
\]

\[
A_n=\frac{2\kappa_n}{1-e^{-2\kappa_nW}},\qquad
B_j=\frac{2\lambda_j}{1+e^{-\lambda_jW}},\qquad
C_{nj}=\frac4W\,\frac{s_np_nq_j}{p_n^2+q_j^2-k^2}.
\]

**Upper bounds.** In each region \(\psi\) solves the wave equation, so Green's identity turns \(\int(|\nabla\psi|^2-k^2\psi^2)\) into integrals of \(\psi\) times its outward slope. Adding the regions leaves the slope jumps at the openings. The stem opening contributes \(\sum_na_n(A_na_n-\sum_jC_{nj}b_j)\). The two sides contribute \(2\sum_jb_j(B_jb_j-\tfrac12\sum_nC_{nj}a_n)\). Therefore

\[
Q\equiv\int\left(|\nabla\psi|^2-k^2\psi^2\right)dx\,dy
=\sum_nA_na_n^2+2\sum_jB_jb_j^2-2\sum_{nj}a_nC_{nj}b_j .
\]

If finitely many modes satisfy the truncated equations, then \(Q=0\), and \(k^2=\int|\nabla\psi|^2/\int\psi^2\). The corresponding \(\psi\) is continuous, normalizable and zero on the walls. Its energy \(k^2/2m\) is thus a variational upper bound.

**One root.** Let \(A\) and \(B\) be the diagonal matrices of \(A_n\) and \(B_j\). Inserting \(b=\tfrac12B^{-1}C^{T}a\) gives

\[
Q=a^{T}Ma,\qquad M=A-\tfrac12CB^{-1}C^{T}.
\]

Now vary \(k^2\) at fixed edge values. The change \(\delta\psi\) vanishes on the openings, so it contributes nothing at first order, and \(dQ/d(k^2)=-\int\psi^2<0\). The accompanying change of \(b\) also drops out, because \(Q\) is stationary in \(b\). Every eigenvalue of \(M\) therefore falls as \(k^2\) grows.

At \(k=0\) all eigenvalues are positive, since \(Q=\int|\nabla\psi|^2\). At the continuum edge \(B_1\to0\), and the lowest one tends to \(-\infty\). It crosses zero once. With all modes kept, this crossing is the bound state; in a truncation it is the upper bound. Adding modes at fixed \(k^2\) enlarges the set of edge values over which \(Q\) is minimized, so the lowest eigenvalue cannot rise and its zero cannot move to higher energy. More modes therefore never worsen the bound.

### 3. One mode per opening

For \(n=j=1\), \(p_1=q_1=\pi/W\) and \(\kappa_1=\lambda_1\). Put \(t=\kappa_1W\). Then \(k^2W^2=\pi^2-t^2\), the denominator of \(C_{11}\) is \((\pi^2+t^2)/W^2\), and the condition \(A_1B_1=\tfrac12C_{11}^2\) reads

\[
\frac{4t^2}{(1-e^{-2t})(1+e^{-t})}=\frac{8\pi^4}{(\pi^2+t^2)^2}.
\]

For small \(t\) the left side behaves as \(4t^2/(2t\cdot2)=t\), while the right side starts at 8. At \(t=\pi\) the left side exceeds \(4\pi^2/(1+e^{-\pi})\approx38\), and the right side is 2. A root therefore exists between 0 and \(\pi\). Since it is a variational energy below \(E_1\), a bound state exists; by part 1 there is exactly one below the edge.

The root is \(t=1.3079\), where both sides equal 5.81. It gives

\[
\varepsilon\le1-\frac{t^2}{\pi^2}=1-\frac{1.7106}{9.8696}=0.8267 .
\]

### 4. The converged ratio

With \(N\) stem modes and \(2N-1\) bar modes, both sets reach the same largest transverse wavenumber. The bounds are

| \(N\) | \(\varepsilon_N\) |
|---|---|
| 1 | 0.826676 |
| 2 | 0.811992 |
| 10 | 0.805191 |
| 80 | 0.804421 |
| 160 | 0.804390 |

The slow tail comes from the two re-entrant corners, whose interior angle is \(3\pi/2\). Near them \(\psi\sim r^{2/3}\), so \(|\nabla\psi|^2\sim r^{-2/3}\). Modes up to \(N\) resolve distances down to \(r_c\sim W/N\). The energy error should then scale as \(\int_0^{r_c}r^{-2/3}\,r\,dr\sim N^{-4/3}\).

Successive energy changes under doubling of \(N\) should have the ratio \(2^{4/3}=2.520\). The changes from 40 to 80 and from 80 to 160 modes have the ratio 2.527. Extrapolation gives

\[
\varepsilon=0.804390-\frac{0.804421-0.804390}{2.520-1}=0.80437 .
\]

A separate finite-difference solution of the whole T, with arms cut at length \(5W\) and 12, 24 and 48 steps per \(W\), extrapolates to 0.80436. Hence

\[
\boxed{E\approx0.804\,E_1}
\]

The value 0.81 is 0.70 percent too high in energy; to two decimals the ratio is 0.80. The binding energy is \((1-\varepsilon)E_1=0.196E_1\), and using 0.81 would make it about 3 percent too small.

The junction square keeps only one hard wall, at \(y=W\), while each arm has two facing walls a distance \(W\) apart. The wavefunction can therefore vary more gently in the square, which brings the energy below \(E_1\). The square holds 0.596 of the density, the two bar arms together 0.224 and the stem 0.179. Far from the junction the amplitude decays over

\[
\ell=\frac1{\kappa_1}=\frac{W}{\pi\sqrt{1-\varepsilon}}=0.720\,W .
\]

The ratio \(\varepsilon\) is independent of \(m\) and \(W\), while the binding energy scales as \(1/(mW^2)\). Both statements require hard walls and a parabolic band.

### 5. A GaAs wire

Take \(W=7\) nm and \(m=0.067\) free-electron masses. With \(\hbar^2/2m_0=0.0381\) eV nm²,

\[
E_1=\frac{0.0381\,\pi^2}{0.067\times7^2}=0.1145\ {\rm eV},\qquad
E=0.80437\times0.1145=0.0921\ {\rm eV}.
\]

The hard-wall binding energy is 0.0224 eV, and the hard-wall decay length \(\ell\) is about 5.0 nm.

**Real barriers.** T-wires of this kind are made from GaAs wells with AlGaAs barriers, and a width of several nanometres is a realistic choice. Replacing the hard walls by finite barriers changes the binding strongly. Take a rough barrier height of 0.25 eV and a barrier mass of 0.092, with \(W\) and the well mass unchanged. A two-dimensional calculation then gives 0.0502 eV for the single well and 0.0425 eV for the T once converged in the mesh. The ratio rises to 0.847, and the binding drops to 0.0077 eV, about one third of the hard-wall value. This fraction depends on the width: with the same barrier it is about 0.18 at 4 nm and 0.46 at 10 nm. The limits below use this smaller binding unless stated otherwise.

**Band shape and width.** The GaAs conduction-band mass is isotropic at the band bottom, so anisotropy does not enter at the parabolic level. At 0.1 eV the nonparabolic terms depend on direction, and a real T-wire usually joins a (001) well to a (110) well. This warping can split the two well edges by an amount comparable to the nonparabolic change of binding estimated next, and the isotropic formula leaves it out. Nonparabolicity can be estimated from \(\mathcal E(1+\alpha \mathcal E)=E_{\rm parabolic}\), with \(\alpha=(1-m)^2/E_g=0.580\) eV\(^{-1}\) for a rough gap of 1.5 eV. Applied to the hard-wall levels, it lowers the binding from 0.0224 to 0.0201 eV and gives a ratio of 0.813. This closeness to 0.81 belongs to the chosen parameters. One extra monolayer of width, 0.283 nm, lowers the hard-wall \(E_1\) by 0.0087 eV, or 39 percent of the hard-wall binding. This is the shift of the continuum edge when one well is wider. The wider domain lowers the T level as well, so the binding falls by less than this amount. For hard walls it falls by about 18 percent if the bar is wider by 0.283 nm and by about 26 percent if the stem is. With the finite barriers above, the falls are about 14 and 22 percent.

**Temperature.** The binding is 21 times \(k_BT\) at 4.2 K but 0.30 times \(k_BT\) at 300 K. The wire state can be isolated thermally at liquid-helium temperature; at room temperature the continuum is readily populated.

**Filling.** At zero temperature and with two spins, the Fermi level reaches the well edge when the binding \(\Delta\) equals \(\hbar^2k_F^2/2m\). About 5.5 percent of the state lies in the heavier barrier, which raises the mass along the wire to 0.068 and the density below to about \(7.5\times10^5\) cm\(^{-1}\). With the bare well mass the line density is

\[
n=\frac{2k_F}{\pi}=\frac2\pi\sqrt{\frac{0.067\times0.0077}{0.0381}}\ {\rm nm^{-1}}\approx7.4\times10^5\ {\rm cm^{-1}} .
\]

The Coulomb scale \(e^2n/(4\pi\epsilon_0\epsilon_r)\), with \(\epsilon_r=12.9\), is 0.0082 eV at this density, as large as the binding. The potential of a line charge carries a further factor of about \(2\ln(2d/r)\), with \(r\) the wire radius and \(d\) the distance to the screening charge. For a gate 30 to 300 nm away, the first-order Hartree shift is 5 to 10 times the binding at this density. It falls to a tenth of the binding only near \(10^4\) cm\(^{-1}\). The one-electron binding therefore applies only at far weaker filling. Even then the motion along the wire is not that of free electrons, because the ratio of the Coulomb scale to the Fermi energy grows as \(1/n\).

**Lateral field.** A field along the bar competes with the binding when the potential drop over one width reaches \(\Delta\):

\[
F\sim\frac{0.0077\ {\rm V}}{7\ {\rm nm}}\approx0.011\ {\rm MV/cm}.
\]

This is a scale, not a sharp threshold, because a uniform field along a long arm already lets the electron tunnel out. Using the finite-barrier decay length, about 8.5 nm, in place of \(W\) gives 0.009 MV/cm.

## Values computed for the example and the checks

```
HARD-WALL T, reduced units
E/E1 with 1 stem, 1 bar modes: 0.826676
E/E1 with 2 stem, 3 bar modes: 0.811992
E/E1 with 5 stem, 9 bar modes: 0.806478
E/E1 with 10 stem, 19 bar modes: 0.805191
E/E1 with 40 stem, 79 bar modes: 0.804498
E/E1 with 80 stem, 159 bar modes: 0.804421
E/E1 with 160 stem, 319 bar modes: 0.804390
one-mode root t = kappa W: 1.3079
one-mode amplitude ratio b/a: 0.8278
one-mode Rayleigh quotient / E1: 0.826676
ratio of successive energy changes: 2.527
expected ratio 2^(4/3): 2.520
extrapolated E/E1: 0.80437
excess of the rounded value 0.81: 0.70 percent
grid E/E1, 12 steps per W: 0.81050
grid E/E1, 24 steps per W: 0.80730
grid E/E1, 48 steps per W: 0.80566
grid E/E1 extrapolated: 0.80436
Neumann square levels / E1: 0.250, 1.250
density share, square: 0.596
density share, both bar arms: 0.224
density share, stem: 0.179
decay length / W: 0.7197
GaAs EXAMPLE, rough typical parameters
well width: 7.0 nm
well mass, barrier mass: 0.067, 0.092 m0
barrier height: 0.25 eV
hbar^2/(2 m0): 0.038100 eV nm^2
single-well energy E1: 0.1145 eV
T-wire energy: 0.0921 eV
binding energy: 0.0224 eV
decay length: 5.04 nm = 50.4 angstrom
NEGLECTED EFFECTS
finite barrier, single well: 0.0501 eV
same from matching equation: 0.0502 eV
finite barrier, T-wire: 0.0424 eV
finite barrier, binding: 0.0077 eV
finite barrier, energy ratio: 0.847
deep-barrier check, energy ratio: 0.807
band gap used: 1.5 eV; alpha: 0.580 1/eV
nonparabolic hard-wall E1: 0.1078 eV
nonparabolic hard-wall T energy: 0.0877 eV
nonparabolic binding: 0.0201 eV
nonparabolic energy ratio: 0.813
monolayer: 0.283 nm; shift of E1: 0.0087 eV
kT at 4.2 K: 0.00036 eV; at 300 K: 0.0259 eV
finite-barrier binding/kT, 4.2 K: 21.2
finite-barrier binding/kT, 300 K: 0.30
line density at well edge: 7.39e+05 1/cm
relative permittivity: 12.9
Coulomb scale at that density: 0.0082 eV
field, binding over one W: 0.0109 MV/cm
```
